# Quantum capacitance of graphene with Gaussian Dirac-point fluctuations: a program that tests the result

```python
"""
Result under test: zero-temperature quantum capacitance of graphene, averaged
over Gaussian fluctuations u of the Dirac-point energy (standard deviation s):
    C(mu) = 2/(pi v^2) * [ s sqrt(2/pi) exp(-mu^2/2s^2) + mu erf(mu/(s sqrt 2)) ]
in Hartree atomic units, with mu the Fermi level from the mean Dirac point and
v the band velocity. At mu = 0, s = 0.050 eV, v = 1e6 m/s: about 0.94 uF/cm2.
Numerical work uses eV and angstrom; capacitances are printed in uF/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

e = const.e
velocity = 1.0e6                                   # m/s
s = 0.050                                          # eV
hbar_v = const.hbar * velocity / e * 1e10          # eV angstrom
hartree_eV = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius")
velocity_unit = const.value("atomic unit of velocity")
# one state per (eV angstrom^2), times e^2, expressed in uF/cm2
to_uF = e * 1e20 * 100.0


def mean_abs(mu, width):
    """Closed form of the Gaussian average of |mu-u|."""
    return (width * np.sqrt(2 / np.pi) * np.exp(-mu**2 / (2 * width**2))
            + mu * erf(mu / (width * np.sqrt(2))))


def capacitance_formula(mu_eV, s_eV, v_si):
    """Derived formula, evaluated in atomic units and then converted."""
    v_au = v_si / velocity_unit
    c_au = 2 * mean_abs(mu_eV / hartree_eV, s_eV / hartree_eV) / (np.pi * v_au**2)
    return c_au * e / (hartree_eV * bohr**2) * 100.0


def net_density(energy):
    """Electrons minus holes per angstrom^2 at local Fermi energy."""
    return energy * abs(energy) / (np.pi * hbar_v**2)


def gaussian_average(function, mu=0.0):
    """Average of function(mu-u) over u by quadrature, split at the kink."""
    def integrand(u):
        weight = np.exp(-u**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
        return weight * function(mu - u)
    pieces = [(-10 * s, mu), (mu, 10 * s)]
    return sum(quad(integrand, a, b, epsabs=1e-13, epsrel=1e-10, limit=200)[0]
               for a, b in pieces)


# --- State count of the honeycomb lattice against the cone formula
bond = 1.42                                        # angstrom, rough
hopping = 2 * hbar_v / (3 * bond)                  # gives the chosen velocity
cell_area = 1.5 * np.sqrt(3) * bond**2
mesh = 2400
phase = 2 * np.pi * (np.arange(mesh) + 0.37) / mesh
a, b = phase[:, None], phase[None, :]
f_squared = 3 + 2 * np.cos(a) + 2 * np.cos(b) + 2 * np.cos(a - b)
count_energy = 0.15
fraction = np.count_nonzero(f_squared < (count_energy / hopping)**2) / mesh**2
lattice_density = 2 * fraction / cell_area         # factor 2: spin
lattice_ratio = lattice_density / net_density(count_energy)
assert abs(lattice_ratio - 1) < 0.015              # finite k mesh, band bending
del f_squared

# --- Capacitance as derivative of the averaged charge
def capacitance_from_charge(mu, step=5e-4):
    upper = gaussian_average(net_density, mu + step)
    lower = gaussian_average(net_density, mu - step)
    return (upper - lower) / (2 * step) * to_uF


c_neutral = capacitance_formula(0.0, s, velocity)
c_neutral_charge = capacitance_from_charge(0.0)
mu_test = 0.070
c_doped = capacitance_formula(mu_test, s, velocity)
c_doped_charge = capacitance_from_charge(mu_test)
assert abs(c_neutral_charge / c_neutral - 1) < 2e-4   # finite-difference step
assert abs(c_doped_charge / c_doped - 1) < 2e-4
assert abs(c_neutral - 0.94) < 0.005

# --- Puddle densities at neutrality
electrons = gaussian_average(lambda x: net_density(x) if x > 0 else 0.0)
puddle_formula = s**2 / (2 * np.pi * hbar_v**2)
assert abs(electrons / puddle_formula - 1) < 1e-6
assert abs(gaussian_average(net_density)) < 1e-10

# --- Temperature: local thermal formula against smearing of the T=0 result
def thermal_capacitance(temperature):
    kT = const.k * temperature / e
    local = gaussian_average(
        lambda x: 2 * kT * np.logaddexp(x / (2 * kT), -x / (2 * kT)))
    smeared = quad(lambda x: mean_abs(x, s) / (4 * kT * np.cosh(x / (2 * kT))**2),
                   -40 * kT, 40 * kT, points=[0.0], epsabs=1e-13,
                   epsrel=1e-10, limit=200)[0]
    assert abs(local / smeared - 1) < 1e-6
    return 2 * local / (np.pi * hbar_v**2) * to_uF


c_77, c_300 = thermal_capacitance(77.0), thermal_capacitance(300.0)
kT_low = const.k * 30.0 / e
low_shift = thermal_capacitance(30.0) / c_neutral - 1
low_shift_formula = np.pi**2 / 6 * (kT_low / s)**2
assert abs(low_shift / low_shift_formula - 1) < 0.01  # next order in kT/s

# --- Finite puddle size: Dirac Hamiltonian in smooth random potentials
def quantum_to_local_ratio(correlation, samples, seed):
    """Levels with |E| < window, divided by the local-approximation count.
    One cone. The potential is Gaussian noise with correlation function
    proportional to exp(-r^2 / (2 correlation^2)), from which the box average
    is removed; each sample is then rescaled to standard deviation s. In a
    box this small, the removal shortens the actual correlation and makes it
    negative at large r."""
    rng = np.random.default_rng(seed)
    box, grid, cutoff, window = 800.0, 64, 0.40, 0.020
    dk = 2 * np.pi / box
    index = np.fft.fftfreq(grid, 1 / grid)
    q2 = dk**2 * (index[:, None]**2 + index[None, :]**2)
    envelope = np.exp(-q2 * correlation**2 / 4)
    envelope[0, 0] = 0.0
    span = np.arange(-10, 11)
    all1, all2 = (m.ravel() for m in np.meshgrid(span, span, indexing="ij"))
    exact, local = np.zeros(samples), np.zeros(samples)
    for i in range(samples):
        noise = rng.standard_normal((grid, grid))
        potential = np.fft.ifft2(np.fft.fft2(noise) * envelope).real
        potential *= s / potential.std()
        v_q = np.fft.fft2(potential) / grid**2
        twist = rng.uniform(-0.5, 0.5, 2)
        keep = np.hypot(all1 + twist[0], all2 + twist[1]) * dk * hbar_v < cutoff
        n1, n2 = all1[keep], all2[keep]
        block = v_q[(n1[:, None] - n1) % grid, (n2[:, None] - n2) % grid]
        kinetic = hbar_v * dk * ((n1 + twist[0]) - 1j * (n2 + twist[1]))
        hamiltonian = np.block([[block, np.diag(kinetic)],
                                [np.diag(kinetic.conj()), block]])
        levels = np.linalg.eigvalsh(hamiltonian)
        exact[i] = np.count_nonzero(abs(levels) < window)
        top, bottom = window - potential, -window - potential
        local[i] = box**2 * np.mean(top * abs(top) - bottom * abs(bottom)) \
            / (4 * np.pi * hbar_v**2)
    ratio = exact.sum() / local.sum()
    error = np.std(exact - ratio * local, ddof=1) * np.sqrt(samples) / local.sum()
    return ratio, error


ratio_20, error_20 = quantum_to_local_ratio(200.0, 50, 1)
ratio_10, error_10 = quantum_to_local_ratio(100.0, 50, 2)
assert abs(ratio_20 - 1) < 0.15     # sampling error and gradient corrections

# --- Insulator in series: uniform shift against independent columns
permittivity, thickness_nm = 15.0, 10.0
c_ins = permittivity * const.epsilon_0 / (thickness_nm * 1e-9) * 100.0
series_uniform = c_ins * c_neutral / (c_ins + c_neutral)


def local_series(energy):
    c_local = 2 * abs(energy) / (np.pi * hbar_v**2) * to_uF
    return c_ins * c_local / (c_ins + c_local)


series_columns = gaussian_average(local_series)
assert series_columns < series_uniform

c_fast = capacitance_formula(0.0, s, 1.1 * velocity)
c_wrong = 2 * s / (np.pi * hbar_v**2) * to_uF
mean_u = mean_abs(0.0, s)

print(f"Velocity: {velocity:.2e} m/s")
print(f"Dirac-point standard deviation s: {s:.3f} eV")
print(f"hbar*v: {hbar_v:.4f} eV angstrom")
print(f"Velocity in atomic units: {velocity / velocity_unit:.5f}")
print(f"Mean |u|: {mean_u:.5f} eV")
print(f"Mean density of states: {2*mean_u/(np.pi*hbar_v**2):.4e} /(eV angstrom^2)")
print(f"C at neutrality, formula: {c_neutral:.4f} uF/cm2")
print(f"C at neutrality, charge derivative: {c_neutral_charge:.4f} uF/cm2")
print(f"C if s replaced mean |u| (wrong): {c_wrong:.4f} uF/cm2")
print(f"Doped test, mu: {mu_test:.3f} eV")
print(f"C at this mu, formula: {c_doped:.4f} uF/cm2")
print(f"C at this mu, charge derivative: {c_doped_charge:.4f} uF/cm2")
print(f"Electron (= hole) puddle density: {electrons*1e16:.3e} /cm2")
print(f"Lattice check, bond: {bond:.2f} angstrom, hopping: {hopping:.3f} eV")
print(f"Lattice/cone state count up to {count_energy:.2f} eV: {lattice_ratio:.4f}")
print(f"kT at 300 K: {const.k*300/e:.5f} eV")
print(f"C at neutrality, 77 K: {c_77:.4f} uF/cm2")
print(f"C at neutrality, 300 K: {c_300:.4f} uF/cm2")
print(f"Relative rise at 300 K: {100*(c_300/c_neutral-1):.1f} %")
print(f"Relative rise at 30 K, quadrature: {100*low_shift:.4f} %")
print(f"Relative rise at 30 K, leading order: {100*low_shift_formula:.4f} %")
print(f"hbar*v/(s*xi), xi = 20 nm: {hbar_v/(s*200):.3f}")
print(f"hbar*v/(s*xi), xi = 10 nm: {hbar_v/(s*100):.3f}")
print("Level count within 0.020 eV of neutrality, quantum/local:")
print(f"  xi = 20 nm: {ratio_20:.3f} +/- {error_20:.3f} (standard error)")
print(f"  xi = 10 nm: {ratio_10:.3f} +/- {error_10:.3f} (standard error)")
print(f"Insulator: {thickness_nm:.0f} nm, relative permittivity {permittivity:.0f}")
print(f"Insulator capacitance: {c_ins:.4f} uF/cm2")
print(f"Series total, uniform shift: {series_uniform:.4f} uF/cm2")
print(f"Series total, independent columns: {series_columns:.4f} uF/cm2")
print(f"C at neutrality, velocity 10 % higher: {c_fast:.4f} uF/cm2")
print("success")
```

It prints:

```
Velocity: 1.00e+06 m/s
Dirac-point standard deviation s: 0.050 eV
hbar*v: 6.5821 eV angstrom
Velocity in atomic units: 0.45710
Mean |u|: 0.03989 eV
Mean density of states: 5.8622e-04 /(eV angstrom^2)
C at neutrality, formula: 0.9392 uF/cm2
C at neutrality, charge derivative: 0.9392 uF/cm2
C if s replaced mean |u| (wrong): 1.1771 uF/cm2
Doped test, mu: 0.070 eV
C at this mu, formula: 1.7343 uF/cm2
C at this mu, charge derivative: 1.7343 uF/cm2
Electron (= hole) puddle density: 9.184e+10 /cm2
Lattice check, bond: 1.42 angstrom, hopping: 3.090 eV
Lattice/cone state count up to 0.15 eV: 1.0007
kT at 300 K: 0.02585 eV
C at neutrality, 77 K: 0.9659 uF/cm2
C at neutrality, 300 K: 1.2755 uF/cm2
Relative rise at 300 K: 35.8 %
Relative rise at 30 K, quadrature: 0.4384 %
Relative rise at 30 K, leading order: 0.4397 %
hbar*v/(s*xi), xi = 20 nm: 0.658
hbar*v/(s*xi), xi = 10 nm: 1.316
Level count within 0.020 eV of neutrality, quantum/local:
  xi = 20 nm: 0.960 +/- 0.015 (standard error)
  xi = 10 nm: 0.875 +/- 0.026 (standard error)
Insulator: 10 nm, relative permittivity 15
Insulator capacitance: 1.3281 uF/cm2
Series total, uniform shift: 0.5502 uF/cm2
Series total, independent columns: 0.4794 uF/cm2
C at neutrality, velocity 10 % higher: 0.7762 uF/cm2
success
```
